# Andreev levels of a short Josephson junction, derived in two ways

To calculate the supercurrent through a contact between two superconductors, one must first decide how much to solve. One option is a normal-state calculation that delivers the transmission probabilities at the Fermi energy, which are then put into a formula. The other is the full superconducting problem, with energy-dependent scattering and a continuum above the gap. The first option is justified when each transmission eigenvalue $\tau$ gives one pair of bound states at

$$E=\pm E_A,\qquad E_A=\Delta\sqrt{1-\tau\sin^2(\phi/2)}, \tag{1}$$

and the continuum carries no supercurrent. Both statements are derived below, first from scattering matrices and then from Green functions.

## Model and conventions

The left and right leads are spin-singlet, $s$-wave superconductors with the same gap modulus $\Delta$ and phases $\phi_1=-\phi/2$ and $\phi_2=+\phi/2$. The pair potential is prescribed, not found self-consistently: it is constant in each lead and zero between them. At nonzero temperature, $\Delta$ means the gap at that temperature. Nothing in the junction acts on spin.

The electron and hole components $(u,w)$ of an excitation obey the Bogoliubov–de Gennes equations

$$H_0u+\Delta e^{i\phi_j}w=Eu,\qquad -H_0^*w+\Delta e^{-i\phi_j}u=Ew, \tag{2}$$

where $H_0$ is the normal Hamiltonian measured from the Fermi energy. Take $e>0$, and count the current $I$ as positive when electrons flow from the left lead to the right lead.

## First derivation: a closed round trip

**Reflection at a superconductor.** Let an electron enter the right lead with velocity $v_F$. If $\Delta$ is much smaller than the Fermi energy, the factor $e^{ik_Fx}$ can be split off and $H_0$ replaced by $-i\hbar v_F\partial_x$. For $|E|<\Delta$ the envelope decays as $e^{-\kappa x}$, with $\hbar v_F\kappa=\sqrt{\Delta^2-E^2}$. The first of equations (2) becomes $i\hbar v_F\kappa\,u+\Delta e^{i\phi_j}w=Eu$, so

$$\frac wu=\alpha e^{-i\phi_j},\qquad \alpha=\varepsilon-i\sqrt{1-\varepsilon^2},\qquad \varepsilon=\frac E\Delta .$$

The electron returns as a hole with this amplitude. An incoming hole that moves to the right lies near $-k_F$, which reverses the sign of $v_F$. Then $-i\hbar v_F\kappa\,u+\Delta e^{i\phi_j}w=Eu$, and

$$\frac uw=\frac{e^{i\phi_j}}{\varepsilon+i\sqrt{1-\varepsilon^2}}=\alpha e^{i\phi_j},$$

because $\alpha(\varepsilon+i\sqrt{1-\varepsilon^2})=1$. The left lead gives the same amplitudes by mirror reflection. An ideal interface is assumed, so all normal reflection belongs to the scatterer.

**The determinant.** Let $s(E)$ turn incoming electron amplitudes at the scatterer into outgoing ones. In the normal region the hole equation is $-H_0^*w=Ew$, or $H_0w^*=-Ew^*$. Thus $w^*$ is an electron wave at energy $-E$. A hole with wave vector $k$ moves opposite to an electron with the same $k$, and conjugation also reverses $k$, so incoming holes correspond to incoming electrons. The hole scattering matrix is therefore $s^*(-E)$.

Let $P$ be diagonal, with entries $p_1=e^{-i\phi/2}$ for left channels and $p_2=e^{i\phi/2}$ for right channels. One round trip reads

$$e_{\rm out}=s(E)e_{\rm in},\quad h_{\rm in}=\alpha P^*e_{\rm out},\quad h_{\rm out}=s^*(-E)h_{\rm in},\quad e_{\rm in}=\alpha Ph_{\rm out}.$$

A bound state is a nonzero $e_{\rm in}$ that reproduces itself. This gives Beenakker's determinant condition,

$$D(E)\equiv{\rm Det}\left[1-\alpha^2P\,s^*(-E)\,P^*s(E)\right]=0. \tag{3}$$

It holds for any junction length, because $s$ may still depend on energy.

**The short junction.** Suppose now that $s$ is constant over energies of order $\Delta$. This requires a length much below $\hbar v_F/\Delta$ and no narrow resonance. Suppose also that time reversal holds, so $s=s^T$. Unitarity then gives $s^*=s^\dagger=s^{-1}$. Define

$$A=sP^*-\alpha^2P^*s .$$

Since $Ps^\dagger A=1-\alpha^2Ps^\dagger P^*s$ and ${\rm Det}\,P=1$, we have $D={\rm Det}A/{\rm Det}\,s$.

With $N$ channels per lead, write

$$s=\begin{pmatrix}r&t'\\t&r'\end{pmatrix},\quad
A=\begin{pmatrix}(1-\alpha^2)p_1^*r&(p_2^*-\alpha^2p_1^*)t'\\(p_1^*-\alpha^2p_2^*)t&(1-\alpha^2)p_2^*r'\end{pmatrix}.$$

For invertible $r$, a block determinant is the determinant of the upper left block times that of its Schur complement:

$${\rm Det}A={\rm Det}A_{11}\,{\rm Det}\left(A_{22}-A_{21}A_{11}^{-1}A_{12}\right).$$

This needs the product $tr^{-1}t'$. The lower right block of $s^{-1}$ is $(r'-tr^{-1}t')^{-1}$, and by unitarity it equals $r'^\dagger$. Hence $tr^{-1}t'=r'-(r'^\dagger)^{-1}$. With $T=tt^\dagger$, unitarity also gives $r'r'^\dagger=1-T$, so

$$r'=(1-T)(r'^\dagger)^{-1},\qquad tr^{-1}t'=-T(r'^\dagger)^{-1}.$$

The Schur complement is therefore

$$\left[(1-\alpha^2)p_2^*(1-T)+\frac{(p_1^*-\alpha^2p_2^*)(p_2^*-\alpha^2p_1^*)}{(1-\alpha^2)p_1^*}T\right](r'^\dagger)^{-1}.$$

Multiply the bracket by the factor $(1-\alpha^2)p_1^*$ from $A_{11}$ and use $p_1^*p_2^*=1$. The coefficient of $T$ in the second term becomes

$$1+\alpha^4-2\alpha^2\cos\phi=(1-\alpha^2)^2+4\alpha^2\sin^2(\phi/2).$$

The remaining factor ${\rm Det}\,r/{\rm Det}\,r'^\dagger$ is ${\rm Det}\,s$, by the same block formula applied to $s$, and it cancels. In terms of the eigenvalues $\tau_n$ of $T$,

$$D=\prod_{n=1}^N\left[(1-\alpha^2)^2+4\alpha^2\tau_n\sin^2(\phi/2)\right].$$

Finally, $\alpha^{-1}-\alpha=2i\sqrt{1-\varepsilon^2}$, so $(1-\alpha^2)^2=4\alpha^2(\varepsilon^2-1)$ and

$$D=\prod_{n=1}^N4\alpha^2\left[\varepsilon^2-1+\tau_n\sin^2(\phi/2)\right]. \tag{4}$$

Both sides are continuous in $s$, so the result also covers a singular $r$, including perfect transmission. The zeros are the levels (1). At $\phi=0$ they reach the gap edge. At $\phi=\pi$ they lie at $\pm\Delta\sqrt{1-\tau_n}$, and they meet at zero if $\tau_n=1$.

**The continuum.** For $E>\Delta$ the wave transmitted into the lead propagates, and the same matching gives the real amplitude $\alpha=\varepsilon-\sqrt{\varepsilon^2-1}$. Equation (4) still holds, since again $(\alpha^{-1}-\alpha)^2=4(\varepsilon^2-1)$. Thus $D$ is real and positive.

The density of scattering states is governed by the phase of ${\rm Det}\,S$, where $S$ scatters quasiparticles between the leads: its change is $(2\pi i)^{-1}\partial_E\ln{\rm Det}\,S$. Let the interfaces have the unitary matrix $U=\begin{pmatrix}R&Q'\\Q&R'\end{pmatrix}$, where $R$ is Andreev reflection back to the scatterer, and let $\Sigma={\rm diag}(s,s^*)$. Summing the internal reflections gives $S=R'+Q\Sigma(1-R\Sigma)^{-1}Q'$. Evaluate the determinant of

$$M=\begin{pmatrix}R-\Sigma^\dagger&Q'\\Q&R'\end{pmatrix}$$

in two ways. The Schur complement gives ${\rm Det}M={\rm Det}(R-\Sigma^\dagger)\,{\rm Det}S$. Taking out $U$ gives ${\rm Det}M={\rm Det}U\,{\rm Det}(1-R^\dagger\Sigma^\dagger)$. Since $R-\Sigma^\dagger=-(1-R\Sigma)\Sigma^\dagger$, whose dimension $4N$ is even,

$${\rm Det}S={\rm Det}U\,{\rm Det}\Sigma\,\frac{D^*}{D},\qquad D={\rm Det}(1-R\Sigma).$$

The lead phases enter $U$ through opposite phase factors on incoming and outgoing amplitudes, so ${\rm Det}U$ does not depend on them. With $D$ real, ${\rm Det}S$ is independent of $\phi$. In this short-junction limit the continuum density of states does not respond to the phase.

## Second derivation: two chains and a link

The second route uses neither Andreev amplitudes nor an electron scattering matrix in the superconducting problem. Each lead is a half-filled, semi-infinite chain with hopping $-J$, where $J\gg\Delta$. The two end sites are joined by a hopping $-\lambda J$ with real $\lambda$. In the electron–hole basis the pairing term on each site of lead $j$ is

$$B_j=\Delta\begin{pmatrix}0&e^{i\phi_j}\\e^{-i\phi_j}&0\end{pmatrix},\qquad B_j^2=\Delta^2,\qquad \tau_zB_j\tau_z=-B_j,$$

where $\tau_z={\rm diag}(1,-1)$ is a Pauli matrix. Hopping carries $\tau_z$ because holes have the opposite kinetic energy.

**The end of one lead.** Adding a site to a semi-infinite chain leaves the chain unchanged, so its end-site Green function $g_j$ obeys

$$g_j^{-1}=E-B_j-J^2\tau_zg_j\tau_z .$$

Try $g_j=c(E+B_j)$ and set $\Omega=\sqrt{\Delta^2-E^2}$. Multiplying by $g_j$ from the right and using $(E-B_j)(E+B_j)=-\Omega^2$ gives

$$1=-c\,\Omega^2+J^2c^2\Omega^2 .$$

For $\Omega\ll J$ the first term on the right is negligible, and $c=\pm1/(J\Omega)$. At $E=i\omega$ with $\omega>0$, a diagonal Green function must have a negative imaginary part, which selects the minus sign:

$$g_j=-\frac{E+B_j}{J\Omega}. \tag{5}$$

**Joining the leads.** The link is $V=-\lambda J\tau_z$. Apart from factors that belong to the separate leads and do not depend on $\phi$, the determinant of $E-H$ for the joined system is

$$K(E)={\rm Det}\left[1-g_1Vg_2V\right]={\rm Det}\left[1-\frac{\lambda^2}{\Omega^2}(E+B_1)(E-B_2)\right].$$

The sign in the last factor comes from $\tau_zB_2\tau_z=-B_2$. The matrix $(E+B_1)(E-B_2)$ has determinant $\Omega^4$. Since ${\rm Tr}B_1B_2=2\Delta^2\cos\phi$, its trace is

$$2E^2-2\Delta^2\cos\phi=4\Delta^2\sin^2(\phi/2)-2\Omega^2 .$$

For a $2\times2$ matrix $X$, ${\rm Det}(1-yX)=1-y\,{\rm Tr}X+y^2{\rm Det}X$. Hence

$$K=1+2\lambda^2+\lambda^4-\frac{4\lambda^2\Delta^2}{\Omega^2}\sin^2(\phi/2)
=(1+\lambda^2)^2\,\frac{E_A^2-E^2}{\Delta^2-E^2}, \tag{6}$$

with $E_A$ as in (1), provided that $\tau=4\lambda^2/(1+\lambda^2)^2$.

This is the normal transmission of the link. At the band centre $k=\pi/2$, take $\psi_n=i^n+\rho\,i^{-n}$ for $n\le0$ and $\psi_n=\theta\,i^n$ for $n\ge1$. The zero-energy equations on the end sites are $\psi_{-1}+\lambda\psi_1=0$ and $\lambda\psi_0+\psi_2=0$, or

$$\rho+\lambda\theta=1,\qquad \lambda(1+\rho)=\theta .$$

They give $\theta=2\lambda/(1+\lambda^2)$, and $\theta^2$ is the required $\tau$. The second derivation thus returns the same levels.

**Free energy.** The full spectrum, continuum included, enters through $F=-kT\sum_n\ln K(i\omega_n)$ plus terms independent of $\phi$, where $\omega_n=(2n+1)\pi kT$ runs over both signs. By (6), the phase appears only in $\ln(\omega_n^2+E_A^2)$. Equation (5), and with it (6), holds only for $|\omega_n|\ll J$, but the phase-dependent part of each term falls off as $\Delta^2/\omega_n^2$, so the frequencies near $J$ drop out as $\Delta/J\to0$; the result below holds in that limit. The product $\cosh(E_A/2kT)=\prod_{n\ge0}(1+E_A^2/\omega_n^2)$ then gives

$$F(\phi)=-2kT\ln\left[2\cosh\frac{E_A}{2kT}\right]+{\rm const}. \tag{7}$$

This is also the free energy of two fermion levels at $\pm E_A$, in agreement with the silent continuum of the first derivation.

## Current and its two limits

If the leads have chemical potentials $\mu_1$ and $\mu_2$, their relative phase moves as $\dot\phi=2(\mu_1-\mu_2)/\hbar$. Electron flow $I/e$ from left to right supplies the power $(\mu_1-\mu_2)I/e$. For slow isothermal change this equals $\dot\phi\,\partial F/\partial\phi$, so $I=(2e/\hbar)\,\partial F/\partial\phi$. From (1), $\partial E_A/\partial\phi=-\Delta^2\tau\sin\phi/(4E_A)$. Summing (7) over channels gives

$$I=\frac{e\Delta^2}{2\hbar}\sum_n\frac{\tau_n\sin\phi}{E_n}\tanh\frac{E_n}{2kT},\qquad E_n=E_A(\tau_n)>0. \tag{8}$$

The normal resistance follows from $1/R_n=(2e^2/h)\sum_n\tau_n=(e^2/\pi\hbar)\sum_n\tau_n$.

**Tunnel limit.** If all $\tau_n\ll1$, then $E_n\to\Delta$. Replacing $\sum_n\tau_n$ by $\pi\hbar/(e^2R_n)$ gives the Ambegaokar–Baratoff result

$$I=\frac{\pi\Delta}{2eR_n}\sin\phi\,\tanh\frac{\Delta}{2kT},\qquad I_cR_n=\frac{\pi\Delta}{2e}\quad(T=0).$$

**Perfect transmission.** For $\tau_n=1$ and $0<\phi<\pi$, $E_n=\Delta\cos(\phi/2)$. At $T=0$, each channel carries $(e\Delta/\hbar)\sin(\phi/2)$. With $R_n=\pi\hbar/(Ne^2)$, the Kulik–Omelyanchuk value is

$$I_cR_n=\frac{\pi\Delta}{e}.$$

It is a supremum, approached as $\phi\to\pi$ from below. At any $T>0$ the thermal factor vanishes there with $E_n$, so the largest current is smaller.

**Between the limits.** For one channel at $T=0$ put $\varepsilon=E_A/\Delta$. Then $\tau\sin^2(\phi/2)=1-\varepsilon^2$, and $\sin^2\phi=4\sin^2(\phi/2)\cos^2(\phi/2)$ gives

$$\left(\frac{\hbar I}{e\Delta}\right)^2=\frac{(1-\varepsilon^2)(\varepsilon^2-1+\tau)}{\varepsilon^2}=2-\tau-\varepsilon^2-\frac{1-\tau}{\varepsilon^2}.$$

The maximum is at $\varepsilon^2=\sqrt{1-\tau}$, where the right side is $(1-\sqrt{1-\tau})^2$. Hence

$$I_c=\frac{e\Delta}{\hbar}\left(1-\sqrt{1-\tau}\right),\qquad I_cR_n=\frac{\pi\Delta}{e}\,\frac{1}{1+\sqrt{1-\tau}}. \tag{9}$$

The product rises from the tunnel value to twice that value as $\tau$ goes from 0 to 1.

**A model contact.** Take one channel with $\tau=0.64$, $\Delta=0.20$ meV and $\phi=120^\circ$. Then $\sin^2(\phi/2)=0.75$ and

$$E_A=0.20\sqrt{1-0.64\times0.75}=0.20\times0.721=0.144\ {\rm meV}.$$

The current unit $e\Delta/\hbar$ is 48.7 nA. At $T=0$, (8) gives $I=48.7\times0.384=18.7$ nA. At 0.5 K, with the same $\Delta$, the thermal factor 0.932 lowers this to 17.4 nA. The critical current is $48.7\times(1-0.6)=19.5$ nA, reached at $\phi=104.5^\circ$. With $R_n=20.2$ kΩ, $I_cR_n=0.393$ mV, between the tunnel value 0.314 mV and the ballistic value 0.628 mV.

## What each derivation assumes

Both derivations prescribe a rigid phase step and a constant gap modulus, and both need $\Delta$ to be small on the electronic energy scale. In the first this removes normal reflection at the interfaces; in the second it gives (5). The error depends on the scatterer, not only on $\tau$. For a repulsive $\delta$-function barrier with the $\tau$ and $\phi$ of the contact above, wave matching with the full quadratic dispersion finds that the level lies above (1) by about $0.011\Delta$ when the Fermi energy is $10\Delta$, and by about $0.0001\Delta$ when it is $1000\Delta$.

The scattering derivation allows any short scatterer, with any number of channels, but its product form (4) needs $s=s^T$. Indeed, at $\phi=0$ (4) reads ${\rm Det}(1-\alpha^2s^*s)=(1-\alpha^2)^{2N}$ at every energy, so all eigenvalues of the unitary matrix $s^*s$ must equal 1; then $s^*=s^{-1}=s^\dagger$, which is $s=s^T$. Its bound-state condition (3) survives when the junction is not short. For length $2\hbar v_F/\Delta$, a $\delta$-function barrier of $\tau=0.80$ placed at $0.3$ of the length from the left lead (the levels depend on this position), and $\phi=2.0$ rad, (3) and wave matching both give levels at $0.236\Delta$ and $0.791\Delta$, whereas (1) gives a single positive level at $0.658\Delta$. A normal-state transmission at one energy is then not enough.

The Green-function derivation assumes a specific contact: a single real link between identical half-filled chains. Several chains joined by a real hopping matrix reduce to this case, because its singular-value decomposition rotates the channels of each lead by real orthogonal matrices and leaves the pairing unchanged. In return, this derivation treats bound states and continuum together and needs no separate count of scattering states. For the model contact ($\lambda=0.5$) at $T=0$ and $\Delta=10^{-4}J$, the total lattice current, computed without (1), is $0.3842\,e\Delta/\hbar$, against $0.3843\,e\Delta/\hbar$ from the levels alone. The limit is approached slowly: at $\Delta=0.05J$ and $kT=0.02\Delta$, the full lattice spectrum gives $F(120^\circ)-F(0)=0.253\Delta$, against $0.279\Delta$ from (7).

The decision posed at the start therefore rests on the junction. For leads with equal gaps that are small on the electronic energy scale, and a junction that does not act on spin, transmission eigenvalues suffice if scattering is constant over the scale $\Delta$, time reversal holds and the rigid phase step is a fair description. If the energy dependence matters, (3) gives the bound states, but the continuum current must be calculated as well, since the argument that removed it used the short-junction form of $D$.

## Computed results

```
WORKED EXAMPLE: one spin-degenerate channel
gap Delta = 0.20 meV
transmission tau = 0.64
phase phi = 120.0 degrees
sin^2(phi/2) = 0.7500
level E/Delta = 0.72111
level E = 0.14422 meV
current unit e Delta/hbar = 48.683 nA
current at T=0 = 18.709 nA
temperature = 0.50 K
kT/Delta = 0.2154
thermal factor = 0.9320
current at this T = 17.437 nA
normal resistance Rn = 20.166 kOhm
critical phase = 104.48 degrees
critical current Ic at T=0 = 19.473 nA
Ic Rn at T=0 = 0.3927 mV
tunnel limit pi Delta/(2e) = 0.3142 mV
ballistic limit pi Delta/e = 0.6283 mV
CHECKS: wave matching
Fermi energy/Delta = 10: E/Delta = 0.7316614
Fermi energy/Delta = 100: E/Delta = 0.7222118
Fermi energy/Delta = 1000: E/Delta = 0.7212209
finite junction: length/(hbar v/Delta) = 2.0
finite junction: phi = 2.0 rad, tau = 0.80
wave-matching levels/Delta = [0.23644 0.79097]
determinant levels/Delta = [0.23645 0.79097]
short formula for same tau, phi = 0.65844 Delta
level at length ratio 0.01 = 0.65349 Delta
largest factorization error (3 channels) = 1.2e-14
CHECKS: total lattice current, units e Delta/hbar
T=0: lattice 0.38417, levels 0.38431
0.5 K: lattice 0.35804, levels 0.35819
CHECKS: lattice e I Rn/(pi Delta), dimensionless
tunnel tau = 0.00995, phi = 90 degrees
tunnel T=0: 0.50092
tunnel 0.5 K: 0.49122, limit formula 0.49045
tau=1, phi = 178.2 degrees: 0.99987
```
